# Transport Cross-Section in Two Dimensions and Slow Scattering by Hard Disks: a program that tests the result

```python
"""
Result under test: in two dimensions the transport cross-section is
    sigma_tr = (4/k) * sum_{m>=0} sin^2(delta_m - delta_{m+1}),
and hard disks of radius a and areal density n_i give at small k*a
    1/tau = pi^2 * n_i * hbar / (M * (L^2 + pi^2/4)),  L = ln(2/(k a)) - gamma,
which tends slowly to a 1/ln^2(k a) law.
Symbols: k wave number, M particle mass, delta_m phase shift of angular
momentum m, gamma Euler's constant, theta scattering angle.
Example: nondegenerate electrons in a GaAs channel with AlGaAs columns.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import jv, yv, iv, jvp, yvp, ivp, hankel1

pi = np.pi
gamma = np.euler_gamma


def hard_phases(ka, mmax):
    """Phase shifts of a hard disk; rows are m = 0..mmax."""
    m = np.arange(mmax + 1)[:, None]
    x = np.atleast_1d(ka)[None, :]
    return np.arctan(jv(m, x) / yv(m, x))


def transport_sum(delta):
    """Sum over m >= 0 of sin^2 of adjacent phase differences."""
    return np.sum(np.sin(np.diff(delta, axis=0))**2, axis=0)


def wave_amplitude(k, delta, theta):
    """Scattering amplitude from phase shifts with delta_{-m} = delta_m."""
    t = np.exp(1j * delta) * np.sin(delta)
    m = np.arange(1, len(delta))
    series = t[0] + 2 * np.cos(np.outer(theta, m)) @ t[1:]
    return np.sqrt(2 / (pi * k)) * np.exp(1j * pi / 4) * series


def source_amplitude(k, theta, n=40):
    """Amplitude of a unit hard disk from point sources inside it."""
    wall = np.exp(2j * pi * np.arange(n) / n)
    source = 0.5 * wall
    green = hankel1(0, k * abs(wall[:, None] - source[None, :]))
    strength = np.linalg.solve(green, -np.exp(1j * k * wall.real))
    path = np.outer(np.cos(theta), source.real)
    path = path + np.outer(np.sin(theta), source.imag)
    far = np.exp(-1j * k * path) @ strength
    return np.sqrt(2 / (pi * k)) * np.exp(-1j * pi / 4) * far


def log_length(ka):
    return np.log(2 / ka) - gamma


def log_law(ka):
    """Low-energy value of k*sigma_tr, also of M/(hbar n_i tau)."""
    return pi**2 / (log_length(ka)**2 + pi**2 / 4)


# --- Phase-shift formula against a solution without partial waves ---
n_angle = 128
theta = 2 * pi * np.arange(n_angle) / n_angle
dtheta = 2 * pi / n_angle
worst_sigma = 0.0
for k in (0.01, 0.2, 2.0, 3.0):
    delta = hard_phases(k, 18)[:, 0]
    f_direct = source_amplitude(k, theta)
    f_wave = wave_amplitude(k, delta, theta)
    assert np.max(abs(f_direct - f_wave)) < 1e-7 * np.max(abs(f_wave))
    direct = np.sum(abs(f_direct)**2 * (1 - np.cos(theta))) * dtheta
    formula = 4 / k * transport_sum(delta)
    worst_sigma = max(worst_sigma, abs(direct / formula - 1))
assert worst_sigma < 1e-7

# --- General identity for arbitrary phase shifts ---
rng = np.random.default_rng(4)
for trial in range(5):
    delta = np.append(rng.uniform(-1.5, 1.5, 6), 0.0)
    f = wave_amplitude(0.7, delta, theta)
    direct = np.sum(abs(f)**2 * (1 - np.cos(theta))) * dtheta
    assert abs(direct / (4 / 0.7 * transport_sum(delta)) - 1) < 1e-11

# --- Decay of a current under the full angular collision operator ---
k = 2.0
dsigma = abs(source_amplitude(k, theta))**2
index = np.arange(n_angle)
gain = dsigma[(index[:, None] - index[None, :]) % n_angle] * dtheta
collision = gain - np.eye(n_angle) * np.sum(dsigma) * dtheta
start = np.exp(np.cos(theta) + 0.4 * np.sin(3 * theta))
later = expm(0.6 * collision) @ start
decay = -np.log((later @ np.cos(theta)) / (start @ np.cos(theta))) / 0.6
sigma_two = 4 / k * transport_sum(hard_phases(k, 18))[0]
assert abs(decay / sigma_two - 1) < 1e-7

# --- Low-energy law, its first correction and its slow limit ---
for x in (0.01, 0.03):
    L = log_length(x)
    error = 4 * transport_sum(hard_phases(x, 8))[0] / log_law(x) - 1
    predicted = -x**2 * L * (1 - 1 / (2 * L**2 + pi**2 / 2))
    assert abs(error / predicted - 1) < 0.02
table = []
for x in (1e-1, 1e-2, 1e-5, 1e-20, 1e-100):
    reduced = 4 * transport_sum(hard_phases(x, 2))[0]
    table.append((x, reduced / x, reduced, log_law(x),
                  reduced * np.log(x)**2 / pi**2))
ratios = np.array([row[4] for row in table])
assert np.all(np.diff(abs(ratios - 1)) < 0) and abs(ratios[-1] - 1) < 2e-3
assert np.all(np.diff([row[1] for row in table]) > 0)
assert np.all(np.diff([row[2] for row in table]) < 0)

# --- Classical limit of specular reflection ---
sigma_classical = 4 / 1000 * transport_sum(hard_phases(1000.0, 1110))[0]
assert abs(sigma_classical / (8 / 3) - 1) < 0.02

# --- Worked example: rough values for a GaAs channel below threshold ---
mass_ratio, permittivity = 0.067, 12.9
radius, width = 5.0, 10.0             # nm
temperature = 4.0                     # K
disks_cm2, electrons_cm2 = 1e9, 1e8   # per cm^2
barrier = 0.3                         # eV
background = 5e6                      # cm^2/(V s)
mass = mass_ratio * const.m_e
h2_2m = const.hbar**2 / (2 * mass) / const.e * 1e18   # eV nm^2
n_i = disks_cm2 * 1e-14               # per nm^2
n_e = electrons_cm2 * 1e-14           # per nm^2
kT = const.k * temperature / const.e  # eV
k_T = np.sqrt(kT / h2_2m)             # per nm
rate_unit = disks_cm2 * 1e4 * const.hbar / mass       # per second


def soft_phases(k, mmax):
    """Disk with a finite barrier, energy below the barrier."""
    m = np.arange(mmax + 1)[:, None]
    k = np.atleast_1d(k)[None, :]
    kappa = np.sqrt(barrier / h2_2m - k**2)
    slope = kappa * ivp(m, kappa * radius) / iv(m, kappa * radius)
    x = k * radius
    top = k * jvp(m, x) - slope * jv(m, x)
    return np.arctan(top / (k * yvp(m, x) - slope * yv(m, x)))


def phase_growth(r, d, m):
    """Growth of the phase shift as the barrier is built up outward."""
    wave = np.cos(d) * jv(m, k_T * r) - np.sin(d) * yv(m, k_T * r)
    return -pi / 2 * r * barrier / h2_2m * wave**2


for m in (0, 1):
    run = solve_ivp(phase_growth, (1e-4, radius), [0.0], args=(m,),
                    rtol=1e-9, atol=1e-13)
    assert run.success
    assert abs(run.y[0, -1] - soft_phases(k_T, 3)[m, 0]) < 1e-5


def mobility(T, soft=False, collisions=False, points=1400):
    """Thermal mobility in cm^2/(V s); s^2 is energy over k_B T."""
    s = (np.arange(points) + 0.5) * 7 / points
    k = s * np.sqrt(const.k * T / const.e / h2_2m)
    delta = soft_phases(k, 6) if soft else hard_phases(k * radius, 6)
    rate = 4 * rate_unit * transport_sum(delta)
    weight = s**3 * np.exp(-s**2)
    weight = weight / np.sum(weight)
    tau = 1 / np.sum(weight * rate) if collisions else np.sum(weight / rate)
    return const.e * tau / mass * 1e4


mu = mobility(temperature)
mu_coarse = mobility(temperature, points=700)
mu_collisions = mobility(temperature, collisions=True)
mu_soft = mobility(temperature, soft=True)
assert abs(mu_coarse / mu - 1) < 1e-4

# Cartesian velocity average of v_x^2 * tau as a check of the mobility
node, weight = np.polynomial.hermite.hermgauss(40)
sx, sy = np.meshgrid(node, node, indexing="ij")
ka_grid = np.sqrt(sx**2 + sy**2).ravel() * k_T * radius
tau_grid = 1 / (4 * rate_unit * transport_sum(hard_phases(ka_grid, 6)))
w_grid = np.outer(weight, weight).ravel() / pi
average = np.sum(w_grid * 2 * sx.ravel()**2 * tau_grid)
assert abs(average * const.e / mass * 1e4 / mu - 1) < 2e-3

# Values for an electron of energy k_B T
ka = k_T * radius
delta_T = hard_phases(ka, 8)[:, 0]
sum_T = transport_sum(delta_T)
sigma_T = 4 / k_T * sum_T
sigma_total = 4 / k_T * (np.sin(delta_T[0])**2
                         + 2 * np.sum(np.sin(delta_T[1:])**2))
rate_T = 4 * rate_unit * sum_T
speed_T = const.hbar * k_T * 1e9 / mass
path_T = 1 / (n_i * sigma_T)
assert abs(speed_T / rate_T * 1e9 / path_T - 1) < 1e-10


def path_condition(k):
    return k**2 / (4 * n_i * transport_sum(hard_phases(k * radius, 6))[0]) - 1


k_slow = brentq(path_condition, 1e-5, k_T)
x_slow = (k_slow / k_T)**2
slow_share = 1 - (1 + x_slow) * np.exp(-x_slow)

# Electron depletion round a disk and depth of its attraction at the centre
s = (np.arange(400) + 0.5) * 6 / 400
thermal = 2 * s * np.exp(-s**2) * 6 / 400
distance = np.linspace(radius, 605.0, 401)
d_s = hard_phases(s * ka, 4)
change = np.zeros_like(distance)
for m in range(5):
    z = np.outer(distance, s * k_T)
    free = jv(m, z)
    wave = np.cos(d_s[m]) * free - np.sin(d_s[m]) * yv(m, z)
    change += (1 if m == 0 else 2) * ((wave**2 - free**2) @ thermal)
assert abs(1 + change[0]) < 1e-3
step = distance[1] - distance[0]
hole = radius - step * (np.sum(change) - 0.5 * (change[0] + change[-1]))
coulomb = const.e / (4 * pi * const.epsilon_0 * permittivity) * 1e9  # eV nm
centre_energy = 2 * pi * coulomb * n_e * hole

fermi = 2 * pi * n_e * h2_2m
coupling = coulomb * np.sqrt(pi * n_e) / kT
subband = 3 * h2_2m * (pi / width)**2
mu_combined = 1 / (1 / mu + 1 / background)

print(f"largest relative error of sigma_tr formula: {worst_sigma:.1e}")
print(f"current decay / (n_i v sigma_tr), ka=2: {decay / sigma_two:.8f}")
print("ka | sigma_tr/a | M/(hbar n_i tau) | log law | rate*ln^2/pi^2")
for row in table:
    print("%.0e | %.4g | %.5g | %.5g | %.4f" % row)
print(f"sigma_tr/a at ka=1000: {sigma_classical:.4f}; 8/3 = {8 / 3:.4f}")
print(f"effective mass: {mass_ratio} m_e; permittivity: {permittivity}")
print(f"disk radius: {radius} nm; temperature: {temperature} K")
print(f"disk density: {disks_cm2:.1e} per cm2")
print(f"electron density: {electrons_cm2:.1e} per cm2")
print(f"k_B T: {kT * 1e3:.4f} meV")
print("Values for an electron of energy k_B T:")
print(f"k: {k_T:.5f} per nm; ka: {ka:.4f}; L: {log_length(ka):.4f}")
print("delta_0, delta_1, delta_2: %.5f, %.5f, %.3e rad" % tuple(delta_T[:3]))
print(f"sigma_tr: {sigma_T:.2f} nm; total sigma: {sigma_total:.2f} nm")
print(f"sigma_tr from log law: {log_law(ka) / k_T:.2f} nm")
print(f"scattering rate: {rate_T:.4e} per s; tau: {1e12 / rate_T:.2f} ps")
print(f"rate from log law: {rate_unit * log_law(ka):.4e} per s")
print(f"speed: {speed_T:.4e} m/s; mean free path: {path_T:.1f} nm")
print(f"k times mean free path: {k_T * path_T:.2f}")
print("Thermal averages and neglected effects:")
print(f"hard-disk mobility: {mu:.4e} cm2/Vs")
print(f"relative shift on halving the grid: {mu_coarse / mu - 1:.1e}")
for T in (1.0, 10.0):
    print(f"hard-disk mobility at {T:.0f} K: {mobility(T):.4e} cm2/Vs")
print(f"mobility, fast electron collisions: {mu_collisions:.4e} cm2/Vs")
print(f"mobility with {barrier} eV barrier, equal masses: {mu_soft:.4e} cm2/Vs")
print(f"change from finite barrier: {100 * (mu_soft / mu - 1):.1f} %")
print(f"assumed background mobility, no phonons: {background:.1e} cm2/Vs")
print(f"mobility with background, no phonons: {mu_combined:.4e} cm2/Vs")
print(f"Fermi energy / k_B T: {fermi / kT:.4f}")
print(f"Coulomb coupling e2 sqrt(pi n)/(eps k_B T): {coupling:.3f}")
print(f"depth of depletion well at centre / k_B T: {centre_energy / kT:.4f}")
print(f"k*path = 1 at energy / k_B T: {x_slow:.4f}")
print(f"weight of tau average below that energy: {slow_share:.2e}")
print(f"disk area fraction: {pi * radius**2 * n_i:.2e}")
print(f"subband spacing, {width:.0f} nm well, infinite walls: {subband * 1e3:.1f} meV")
print("checks complete")
```

Running it gives:

```
largest relative error of sigma_tr formula: 6.0e-13
current decay / (n_i v sigma_tr), ka=2: 1.00000000
ka | sigma_tr/a | M/(hbar n_i tau) | log law | rate*ln^2/pi^2
1e-01 | 11.61 | 1.1605 | 1.1867 | 0.6234
1e-02 | 39.85 | 0.39849 | 0.39867 | 0.8563
1e-05 | 7168 | 0.071676 | 0.071676 | 0.9626
1e-20 | 4.625e+17 | 0.0046251 | 0.0046251 | 0.9938
1e-100 | 1.86e+96 | 0.00018596 | 0.00018596 | 0.9989
sigma_tr/a at ka=1000: 2.6670; 8/3 = 2.6667
effective mass: 0.067 m_e; permittivity: 12.9
disk radius: 5.0 nm; temperature: 4.0 K
disk density: 1.0e+09 per cm2
electron density: 1.0e+08 per cm2
k_B T: 0.3447 meV
Values for an electron of energy k_B T:
k: 0.02462 per nm; ka: 0.1231; L: 2.2107
delta_0, delta_1, delta_2: -0.61858, -0.01164, -2.243e-05 rad
sigma_tr: 52.87 nm; total sigma: 54.68 nm
sigma_tr from log law: 54.51 nm
scattering rate: 2.2493e+10 per s; tau: 44.46 ps
rate from log law: 2.3188e+10 per s
speed: 4.2541e+04 m/s; mean free path: 1891.3 nm
k times mean free path: 46.56
Thermal averages and neglected effects:
hard-disk mobility: 1.0622e+06 cm2/Vs
relative shift on halving the grid: -9.3e-10
hard-disk mobility at 1 K: 1.5438e+06 cm2/Vs
hard-disk mobility at 10 K: 8.2505e+05 cm2/Vs
mobility, fast electron collisions: 1.0115e+06 cm2/Vs
mobility with 0.3 eV barrier, equal masses: 1.2697e+06 cm2/Vs
change from finite barrier: 19.5 %
assumed background mobility, no phonons: 5.0e+06 cm2/Vs
mobility with background, no phonons: 8.7608e+05 cm2/Vs
Fermi energy / k_B T: 0.0104
Coulomb coupling e2 sqrt(pi n)/(eps k_B T): 0.574
depth of depletion well at centre / k_B T: 0.0630
k*path = 1 at energy / k_B T: 0.0066
weight of tau average below that energy: 2.15e-05
disk area fraction: 7.85e-04
subband spacing, 10 nm well, infinite walls: 168.4 meV
checks complete
```
